**Vanishing gauge-variant averages and gauge-invariant magnetic screening**

The program tests two statements: the average of the pair phase factor vanishes with its source $h$ when the gauge symmetry is local, and static fields are screened over $\lambda$, with $1/\lambda^2=4\pi n_pq^2/(m^*c^2)$. Here $n_p$, $q$ and $m^*$ are the pair density, charge and mass, $\theta$ is the pair phase, and $\mathbf Q=\mathbf A-(\hbar c/q)\nabla\theta$. Complete sums over small gauged ladders are asserted to agree with the average of one isolated phase, while in strips with frozen links the average at one fixed small $h$ is asserted to grow with the width. Symbolic algebra confirms, in one dimension, that the kinetic energy depends on phase and vector potential through $\mathbf Q$. A least-squares minimization over the phase on a periodic lattice is asserted to give the same energy before and after a gauge shift, equal to a sum over the magnetic field alone. Finite-difference solutions for a slab and a London vortex are compared with the hyperbolic-cosine and Bessel-function results, and $\lambda$ and the flux quantum with their SI values. The output shows an average of $5.0\times10^{-5}$ in both gauged ladders at $h=10^{-4}$, against $0.9996$ in the widest frozen strip. For the model density it gives $\lambda=45.7$ nm and a total vortex flux of one flux quantum.

## Numerical verification

```python
"""
Result under test: with a local gauge symmetry the average of the pair phase
factor vanishes with its source, whatever the volume, while static magnetic
fields are screened over a length lambda fixed by the gauge-invariant vector
Q = A - (hbar c/q) grad(theta):  1/lambda^2 = 4 pi n q^2 / (m c^2).
Symbols: theta pair phase, A vector potential, n pair density, q pair charge,
m pair mass, h source strength, kappa phase-link coupling, beta plaquette
coupling. Gaussian equations in Rydberg units: hbar=1, m_e=1/2, e^2=2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import iv, kv

kappa, beta = 1.5, 1.0


def gauged_ladder(columns, order, source):
    """Exact sum over all site phases and link fields, multiples of 2pi/order.

    Returns <cos theta_first>, <cos(theta_first-theta_last)>, and the average
    of the gauge-invariant cosine on the first link.
    """
    n_sites = 2 * columns
    links = [(2 * c, 2 * c + 1) for c in range(columns)]
    for c in range(columns - 1):
        links += [(2 * c, 2 * c + 2), (2 * c + 1, 2 * c + 3)]
    total = n_sites + len(links)
    grid = np.indices((order,) * total, dtype=np.int8).reshape(total, -1)
    theta = grid[:n_sites]
    field = {link: grid[n_sites + k] for k, link in enumerate(links)}
    table = np.cos(2 * np.pi * np.arange(order) / order)

    def cosine(steps):
        return table[np.mod(steps, order)]

    exponent = np.zeros(grid.shape[1])
    for (i, j), a in field.items():
        exponent += kappa * cosine(theta[j] - theta[i] - a)
    for c in range(columns - 1):
        loop = (field[(2 * c, 2 * c + 2)] + field[(2 * c + 2, 2 * c + 3)]
                - field[(2 * c + 1, 2 * c + 3)] - field[(2 * c, 2 * c + 1)])
        exponent += beta * cosine(loop)
    for i in range(n_sites):
        exponent += source * cosine(theta[i])
    weight = np.exp(exponent - exponent.max())
    weight /= weight.sum()
    first_link = theta[1] - theta[0] - field[(0, 1)]
    return (float(weight @ cosine(theta[0])),
            float(weight @ cosine(theta[0] - theta[-1])),
            float(weight @ cosine(first_link)))


def frozen_strip(width, source):
    """<cos theta> on an infinitely long periodic strip, link fields zero."""
    states = np.indices((3,) * width).reshape(width, -1)
    angle = 2 * np.pi * states / 3
    column = (kappa * np.cos(angle - np.roll(angle, 1, axis=0)).sum(axis=0)
              + source * np.cos(angle).sum(axis=0))
    between = np.cos(angle).T @ np.cos(angle) + np.sin(angle).T @ np.sin(angle)
    transfer = np.exp(kappa * between + (column[:, None] + column[None, :]) / 2)
    vector = np.linalg.eigh(transfer)[1][:, -1]
    return float(vector**2 @ np.cos(angle[0]))


# Local symmetry: the average is that of one isolated phase in the source.
def three_state(h):
    return (np.exp(h) - np.exp(-h / 2)) / (np.exp(h) + 2 * np.exp(-h / 2))


h_small, h_large = 1e-4, 0.5
gauged = {}
for columns in (2, 3):
    for h in (0.0, h_small, h_large):
        gauged[columns, h] = gauged_ladder(columns, 3, h)
        assert abs(gauged[columns, h][0] - three_state(h)) < 1e-11
    assert abs(gauged[columns, 0.0][1]) < 1e-11
    assert abs(gauged[columns, 0.0][2] - gauged[columns, h_large][2]) < 1e-11
    assert gauged[columns, 0.0][2] > 0.3
fine_phase = gauged_ladder(1, 24, h_large)[0]
bessel_ratio = iv(1, h_large) / iv(0, h_large)
assert abs(fine_phase - bessel_ratio) < 1e-11

# Global symmetry only: the same tiny source orders a large system.
frozen = {width: frozen_strip(width, h_small) for width in (3, 4, 6)}
assert frozen[3] < frozen[4] < frozen[6]
assert frozen[3] < 0.3 and frozen[6] > 0.9

# The kinetic energy depends on phase and vector potential only through Q.
x = sp.symbols("x", real=True)
charge, light, mass = sp.symbols("q c m", nonzero=True)
R, phase, A = [sp.Function(name)(x) for name in ("R", "theta", "A")]
psi, psi_bar = R * sp.exp(sp.I * phase), R * sp.exp(-sp.I * phase)
d_psi = -sp.I * sp.diff(psi, x) - charge * A * psi / light
d_bar = sp.I * sp.diff(psi_bar, x) - charge * A * psi_bar / light
Q = A - light * sp.diff(phase, x) / charge
polar = sp.diff(R, x)**2 + R**2 * charge**2 * Q**2 / light**2
assert sp.simplify(sp.expand(d_psi * d_bar - polar)) == 0

# Minimizing over the phase leaves an energy of the magnetic field alone.
size = 8
rng = np.random.default_rng(4)
vector_potential = rng.normal(size=(2, size, size))
vector_potential -= vector_potential.mean(axis=(1, 2), keepdims=True)


def forward(f, axis):
    return np.roll(f, -1, axis=axis) - f


def gradient(f):
    return np.array([forward(f, 0), forward(f, 1)])


unit_fields = np.eye(size**2).reshape(-1, size, size)
gradient_matrix = np.array([gradient(f).ravel() for f in unit_fields]).T


def minimum_over_phase(a):
    best = np.linalg.lstsq(gradient_matrix, a.ravel(), rcond=None)[0]
    return float(np.sum((a.ravel() - gradient_matrix @ best)**2))


shifted = vector_potential + gradient(rng.normal(size=(size, size)))
curl = forward(vector_potential[1], 0) - forward(vector_potential[0], 1)
k = 2 * np.pi * np.fft.fftfreq(size)
k_squared = 4 * np.sin(k[:, None] / 2)**2 + 4 * np.sin(k[None, :] / 2)**2
k_squared[0, 0] = 1.0   # the uniform part of the curl is zero
from_field = float(np.sum(np.abs(np.fft.fft2(curl))**2 / k_squared) / size**2)
minimum_original = minimum_over_phase(vector_potential)
minimum_shifted = minimum_over_phase(shifted)
assert abs(minimum_original - from_field) < 1e-9
assert abs(minimum_shifted - from_field) < 1e-9
frozen_original = float(np.sum(vector_potential**2))
frozen_shifted = float(np.sum(shifted**2))
assert abs(frozen_original - frozen_shifted) > 1.0

# Worked model in Rydberg units, with an independent check in SI units.
c = 2 / const.fine_structure
q, m, n = -2 * np.sqrt(2), 1.0, 1e-3
bohr = const.physical_constants["Bohr radius"][0]
rydberg_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
lam = np.sqrt(m * c**2 / (4 * np.pi * n * q**2))
lam_si = np.sqrt(2 * const.m_e / (const.mu_0 * n / bohr**3 * (2 * const.e)**2))
assert abs(lam * bohr / lam_si - 1) < 1e-7
mass_energy = c / lam
mass_energy_ev = mass_energy * rydberg_ev
assert abs(const.hbar * const.c / (lam_si * const.e) / mass_energy_ev - 1) < 1e-7

# Slab in a parallel field: minimize the discretized energy of Q.
thickness, cells = 4000.0, 401
dx = thickness / cells
derivative = (np.eye(cells, cells + 1, 1) - np.eye(cells, cells + 1)) / dx
node_weight = np.full(cells + 1, dx)
node_weight[[0, -1]] = dx / 2
stiffness = n * q**2 / (m * c**2)
matrix = (derivative.T @ derivative * dx / (4 * np.pi)
          + np.diag(node_weight * stiffness))
q_profile = np.linalg.solve(matrix, derivative.T @ np.ones(cells) * dx / (4 * np.pi))
slab_numeric = float((derivative @ q_profile)[cells // 2])
slab_formula = 1 / np.cosh(thickness / (2 * lam))
assert abs(slab_numeric / slab_formula - 1) < 2e-4

# One vortex: enclosed flux in units of the quantum, r in units of lambda.
# The outer condition is zero field; the total flux is not imposed.
step, outer = 0.005, 20.0
r = step * np.arange(1, int(round(outer / step)) + 1)
left = 1 / (step**2 * (r - step / 2))
right = 1 / (step**2 * (r + step / 2))
right[-1] = 0.0
bands = np.zeros((3, r.size))
bands[0, 1:] = right[:-1]
bands[1] = -(left + right) - 1 / r
bands[2, :-1] = left[1:]
flux = solve_banded((1, 1), bands, -1 / r)
at_one = int(round(1 / step)) - 1
field_at_one = (flux[at_one + 1] - flux[at_one - 1]) / (2 * step)
assert abs(flux[-1] - 1) < 1e-6
assert abs(flux[at_one] - (1 - kv(1, 1.0))) < 1e-3
assert abs(field_at_one / kv(0, 1.0) - 1) < 2e-3

flux_quantum = 2 * np.pi * c / abs(q)
charge_unit_esu = const.e * const.c * 10 / np.sqrt(2)
flux_quantum_si = flux_quantum * charge_unit_esu * 1e-8
assert abs(flux_quantum_si / (const.h / (2 * const.e)) - 1) < 1e-7
vortex_field = flux_quantum_si / (2 * np.pi * lam_si**2) * kv(0, 1.0)

print(f"phase-link coupling kappa (dimensionless): {kappa:.2f}")
print(f"plaquette coupling beta (dimensionless): {beta:.2f}")
print(f"small source h (dimensionless): {h_small:.1e}")
print(f"large source h (dimensionless): {h_large:.2f}")
for columns in (2, 3):
    sites = 2 * columns
    print(f"gauged, {sites} sites, <cos theta>, small h: {gauged[columns, h_small][0]:.4e}")
    print(f"gauged, {sites} sites, <cos theta>, large h: {gauged[columns, h_large][0]:.6f}")
    print(f"gauged, {sites} sites, invariant link average: {gauged[columns, 0.0][2]:.6f}")
print(f"gauged, 24-state phase, 2 sites, <cos theta>, large h: {fine_phase:.6f}")
print(f"I1(h)/I0(h), large h: {bessel_ratio:.6f}")
for width in frozen:
    print(f"frozen links, strip width {width}, <cos theta>, small h: {frozen[width]:.4f}")
print(f"periodic lattice side (sites): {size}")
print(f"sum Q^2, phase frozen, original A (lattice units): {frozen_original:.4f}")
print(f"sum Q^2, phase frozen, shifted A (lattice units): {frozen_shifted:.4f}")
print(f"sum Q^2, phase minimized, original A (lattice units): {minimum_original:.4f}")
print(f"sum Q^2, phase minimized, shifted A (lattice units): {minimum_shifted:.4f}")
print(f"sum |B_k|^2/k^2 (lattice units): {from_field:.4f}")
print(f"speed of light (Rydberg units): {c:.4f}")
print(f"pair charge (Rydberg units): {q:.5f}")
print(f"pair mass (Rydberg units): {m:.1f}")
print(f"pair density (bohr^-3): {n:.4f}")
print(f"penetration depth lambda (bohr): {lam:.2f}")
print(f"penetration depth lambda (nm): {lam * bohr * 1e9:.3f}")
print(f"inverse range 1/lambda (bohr^-1): {1 / lam:.5e}")
print(f"mass conversion hbar c/lambda (Ry): {mass_energy:.5f}")
print(f"mass conversion hbar c/lambda (eV): {mass_energy_ev:.4f}")
print(f"slab thickness (bohr): {thickness:.0f}")
print(f"half thickness / lambda: {thickness / (2 * lam):.4f}")
print(f"slab centre field / applied field, numerical: {slab_numeric:.5f}")
print(f"slab centre field / applied field, formula: {slab_formula:.5f}")
print(f"flux quantum (Rydberg units): {flux_quantum:.3f}")
print(f"flux quantum (Wb): {flux_quantum_si:.5e}")
print(f"vortex outer radius / lambda: {outer:.0f}")
print(f"vortex total flux / flux quantum, numerical: {flux[-1]:.6f}")
print(f"vortex flux within lambda / flux quantum, numerical: {flux[at_one]:.4f}")
print(f"vortex flux within lambda / flux quantum, formula: {1 - kv(1, 1.0):.4f}")
print(f"vortex field at r = lambda, formula (T): {vortex_field:.5f}")
print(f"vortex field at r = lambda, numerical/formula: {field_at_one / kv(0, 1.0):.5f}")
print("checks complete")
```

Running it gives:

```
phase-link coupling kappa (dimensionless): 1.50
plaquette coupling beta (dimensionless): 1.00
small source h (dimensionless): 1.0e-04
large source h (dimensionless): 0.50
gauged, 4 sites, <cos theta>, small h: 5.0001e-05
gauged, 4 sites, <cos theta>, large h: 0.271314
gauged, 4 sites, invariant link average: 0.845042
gauged, 6 sites, <cos theta>, small h: 5.0001e-05
gauged, 6 sites, <cos theta>, large h: 0.271314
gauged, 6 sites, invariant link average: 0.856214
gauged, 24-state phase, 2 sites, <cos theta>, large h: 0.242500
I1(h)/I0(h), large h: 0.242500
frozen links, strip width 3, <cos theta>, small h: 0.0838
frozen links, strip width 4, <cos theta>, small h: 0.8136
frozen links, strip width 6, <cos theta>, small h: 0.9996
periodic lattice side (sites): 8
sum Q^2, phase frozen, original A (lattice units): 128.9931
sum Q^2, phase frozen, shifted A (lattice units): 367.5894
sum Q^2, phase minimized, original A (lattice units): 72.4172
sum Q^2, phase minimized, shifted A (lattice units): 72.4172
sum |B_k|^2/k^2 (lattice units): 72.4172
speed of light (Rydberg units): 274.0720
pair charge (Rydberg units): -2.82843
pair mass (Rydberg units): 1.0
pair density (bohr^-3): 0.0010
penetration depth lambda (bohr): 864.40
penetration depth lambda (nm): 45.742
inverse range 1/lambda (bohr^-1): 1.15687e-03
mass conversion hbar c/lambda (Ry): 0.31707
mass conversion hbar c/lambda (eV): 4.3139
slab thickness (bohr): 4000
half thickness / lambda: 2.3137
slab centre field / applied field, numerical: 0.19586
slab centre field / applied field, formula: 0.19587
flux quantum (Rydberg units): 608.835
flux quantum (Wb): 2.06783e-15
vortex outer radius / lambda: 20
vortex total flux / flux quantum, numerical: 1.000000
vortex flux within lambda / flux quantum, numerical: 0.3981
vortex flux within lambda / flux quantum, formula: 0.3981
vortex field at r = lambda, formula (T): 0.06622
vortex field at r = lambda, numerical/formula: 1.00000
checks complete
```
